# The Area Rule for Interface-Trap Conductance on a Logarithmic Frequency Axis: test program

```python
"""
Result under test: for interface traps seen from the semiconductor surface,
    integral of (G_p / w) d(ln w) over all w = (pi/2) * C_it,
for any distribution of trap time constants.
G_p  : parallel conductance per area, w : angular frequency,
C_it : total trap capacitance per area, C_p(0) - C_p(infinity).
A complex capacitance c = Y/(i w) is used; its loss is -Im c = G/w.
Example: n-type Si/SiO2 capacitor in depletion, rough typical parameters.
Lengths are in cm, capacitances in F/cm^2, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import iv

HALF_PI = np.pi / 2


def log_area(loss, w_low, w_high, points=8001):
    """Integrate loss(w) over the natural logarithm of w."""
    log_w = np.linspace(np.log(w_low), np.log(w_high), points)
    return trapezoid(loss(np.exp(log_w)), log_w)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- Test: nonlinear capture-emission equation, driven in time ----
# Time unit: 1/(capture coefficient * mean electron density).
f0, drive, w_sim = 0.3, 1e-3, 2.0
emission = (1 - f0) / f0


def trap_rate(t, f):
    return np.exp(drive * np.sin(w_sim * t)) * (1 - f) - emission * f


period = 2 * np.pi / w_sim
t_last = np.linspace(14 * period, 15 * period, 2001)
sim = solve_ivp(trap_rate, (0, t_last[-1]), [f0], method="DOP853",
                t_eval=t_last, rtol=1e-10, atol=1e-13, max_step=0.05)
current = trap_rate(t_last, sim.y[0])
g_sim = 2 / period * trapezoid(current * np.sin(w_sim * t_last), t_last) / drive
b_sim = 2 / period * trapezoid(current * np.cos(w_sim * t_last), t_last) / drive
y_formula = 1j * w_sim * f0 * (1 - f0) / (1 + 1j * w_sim * f0)
assert close(g_sim, y_formula.real, 1e-4)
assert close(b_sim, y_formula.imag, 1e-4)

# ---- Test: explicit series-RC networks with very different spectra ----
rng = np.random.default_rng(7)
spectra = {
    "one time constant": (np.array([1.0]), np.array([1.0])),
    "two, six decades apart": (np.array([1e-3, 1e3]), np.array([0.2, 0.8])),
    "60 random, 12 decades": (10 ** rng.uniform(-6, 6, 60), rng.random(60)),
}
network_ratios = {}
for name, (taus, caps) in spectra.items():
    def network_loss(w):
        total = np.zeros_like(w)
        for tau, cap in zip(taus, caps):
            total += (1 / (tau / cap + 1 / (1j * w * cap))).real / w
        return total
    network_ratios[name] = log_area(network_loss, 1e-20, 1e20) / caps.sum()
    assert close(network_ratios[name], HALF_PI, 1e-7)

# ---- Test: Cole-Cole response, an analytic function not built as a sum ----
cole_area = log_area(lambda w: -(1 / (1 + (1j * w) ** 0.6)).imag, 1e-26, 1e26)
assert close(cole_area, HALF_PI, 1e-7)


# ---- Continuum of levels: flat density, constant cross section ----
def continuum(x):
    """Complex capacitance divided by C_it, x = w * tau_m."""
    return np.arctan(x) / x - 1j * np.log1p(x * x) / (2 * x)


def cumulative(x):
    return np.arctan(x) - np.log1p(x * x) / (2 * x)


energy = np.linspace(-40, 40, 801)          # (E - E_F)/kT
occupation = 1 / (1 + np.exp(energy))
thermal_weight = occupation / (1 + np.exp(-energy))
for x in (0.05, 1.0, 2.0, 50.0):
    from_levels = trapezoid(thermal_weight / (1 + 1j * x * occupation), energy)
    assert abs(from_levels - continuum(x)) < 1e-8
flat_area = log_area(lambda x: -continuum(x).imag, 1e-14, 1e14)
assert close(flat_area, HALF_PI, 1e-7)
assert close(log_area(lambda x: -continuum(x).imag, 0.02, 90.0),
             cumulative(90.0) - cumulative(0.02), 1e-5)
peak = minimize_scalar(lambda x: continuum(x).imag, bounds=(0.5, 5),
                       method="bounded", options={"xatol": 1e-9})
x_peak, peak_height = peak.x, -peak.fun

# ---- Example inputs (rough typical values) ----
T, t_ox, doping, bending = 300.0, 10e-7, 1e16, 0.20
D_it, sigma_n, v_th, spread = 1e11, 1e-15, 1e7, 0.040
eps_si_rel, eps_ox_rel = 11.7, 3.9
mobility, wafer = 1200.0, 0.05
n_i, N_c = 1e10, 2.8e19
barrier, mass_ox, E_scale, surface_ac = 3.1, 0.5, 0.2, 0.010
f_low, f_high = 100.0, 1e6

q, eps0 = sc.e, sc.epsilon_0 / 100
V_t = sc.k * T / q
eps_si, eps_ox = eps_si_rel * eps0, eps_ox_rel * eps0
L_D = np.sqrt(eps_si * V_t / (q * doping))
C_ox, C_it = eps_ox / t_ox, q * D_it


def surface_field(v):
    """Field at the surface in units V_t/L_D, v = bending/V_t > 0."""
    return np.sqrt(2 * (v - 1 + np.exp(-v)))


def depletion_cap(v):
    return eps_si / L_D * (1 - np.exp(-v)) / surface_field(v)


v0 = bending / V_t
C_D = depletion_cap(v0)
n_s = doping * np.exp(-v0)
tau_m = 1 / (sigma_n * v_th * n_s)
w1, w2 = 2 * np.pi * f_low, 2 * np.pi * f_high
W_LO, W_HI = 1e-9, 1e19


# ---- Test: depletion capacitance against numerical Poisson solutions ----
def poisson_field(v_surface):
    mesh = np.linspace(0, 25, 401)
    guess = v_surface * np.exp(-mesh / 2)
    sol = solve_bvp(lambda z, y: np.vstack((y[1], 1 - np.exp(-y[0]))),
                    lambda a, b: np.array([a[0] - v_surface, b[0]]),
                    mesh, np.vstack((guess, -guess / 2)),
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return -sol.y[1, 0]


h = 0.05
slope = (poisson_field(v0 + h) - poisson_field(v0 - h)) / (2 * h)
assert close(eps_si / L_D * slope, C_D, 1e-4)


# ---- Uniform surface: measured admittance, then oxide removal ----
def c_surface(w):
    return C_D + C_it * continuum(w * tau_m)


def measured(w):
    """Measured conductance and capacitance, oxide in series."""
    y = 1 / (1 / (1j * w * C_ox) + 1 / (1j * w * c_surface(w)))
    return y.real, y.imag / w


def extracted_loss(w):
    g, c = measured(w)
    return w * C_ox**2 * g / (g**2 + w**2 * (C_ox - c)**2)


area = log_area(extracted_loss, W_LO, W_HI)
assert close(area, HALF_PI * C_it, 1e-6)
raw_area = log_area(lambda w: measured(w)[0] / w, W_LO, W_HI)
C_LF = C_ox * (C_D + C_it) / (C_ox + C_D + C_it)
C_HF = C_ox * C_D / (C_ox + C_D)
assert close(raw_area, HALF_PI * (C_LF - C_HF), 1e-6)
window_area = log_area(extracted_loss, w1, w2)
assert close(window_area, C_it * (cumulative(w2 * tau_m)
                                  - cumulative(w1 * tau_m)), 1e-5)


# ---- Patches, each with its own oxide; one common oxide is removed ----
def patch_loss(w, frac, c_ox, c_dep, c_trap, tau):
    total = np.zeros(w.size, dtype=complex)
    for a, cd, ct, t in zip(frac, c_dep, c_trap, tau):
        c = cd + ct * continuum(w * t)
        total += a * c_ox * c / (c_ox + c)
    return -(c_ox * total / (c_ox - total)).imag


def harmonic_step(frac, c_ox, c_dep, c_trap):
    return (1 / np.sum(frac / (c_ox + c_dep + c_trap))
            - 1 / np.sum(frac / (c_ox + c_dep)))


frac3 = np.array([0.5, 0.3, 0.2])
tau3 = np.array([1e-3, 1.0, 1e2])
same = np.ones(3)
area_equal = log_area(lambda w: patch_loss(w, frac3, 1.0, 0.3 * same,
                                           0.8 * same, tau3), 1e-15, 1e16)
assert close(area_equal, HALF_PI * 0.8, 1e-6)
cd3, ct3 = np.array([0.1, 0.5, 2.0]), np.array([0.2, 1.0, 4.0])
area_unequal = log_area(lambda w: patch_loss(w, frac3, 1.0, cd3, ct3, tau3),
                        1e-15, 1e16)
assert close(area_unequal, HALF_PI * harmonic_step(frac3, 1.0, cd3, ct3), 1e-6)
assert not close(area_unequal, HALF_PI * np.sum(frac3 * ct3), 0.05)

# Gaussian spread of band bending in the example
offset = np.linspace(-4, 4, 81)
frac = np.exp(-offset**2 / 2)
frac /= frac.sum()
v_patch = (bending + spread * offset) / V_t
cd_patch = depletion_cap(v_patch)
ct_patch = np.full(offset.size, C_it)
tau_patch = 1 / (sigma_n * v_th * doping * np.exp(-v_patch))


def spread_loss(w):
    return patch_loss(w, frac, C_ox, cd_patch, ct_patch, tau_patch)


area_spread = log_area(spread_loss, W_LO, W_HI)
assert close(area_spread,
             HALF_PI * harmonic_step(frac, C_ox, cd_patch, ct_patch), 1e-6)
assert area_spread > HALF_PI * C_it
window_spread = log_area(spread_loss, w1, w2)
scan = spread_loss(np.exp(np.linspace(np.log(w1), np.log(w2), 4001)))
peak_spread = scan.max()
D_peak_spread = peak_spread / peak_height / q
assert D_peak_spread < D_it

# ---- Series resistance of the wafer ----
r_s = wafer / (q * doping * mobility)


def resistive_loss(w):
    c = c_surface(w)
    return -(c / (1 + 1j * w * r_s * c)).imag


area_r = log_area(resistive_loss, W_LO, W_HI)
assert close(area_r, HALF_PI * (C_D + C_it), 1e-6)
window_r = log_area(resistive_loss, w1, w2)

# ---- Energy-dependent trap density and cross section ----
a_E = V_t / E_scale
level_caps = np.exp(a_E * energy) * thermal_weight
level_taus = occupation * np.exp(0.3 * energy)
thermal_factor = trapezoid(level_caps, energy)
assert close(thermal_factor, np.pi * a_E / np.sin(np.pi * a_E), 1e-8)


def varied_loss(w):
    total = np.zeros_like(w)
    for cap, tau in zip(level_caps, level_taus):
        total += cap * w * tau / (1 + (w * tau)**2)
    return total * (energy[1] - energy[0])


assert close(log_area(varied_loss, 1e-16, 1e16, 3001),
             HALF_PI * thermal_factor, 1e-6)

# ---- Sizes of other neglected effects ----
leak_limit = 0.01 * HALF_PI * C_it * w1
added, _ = quad(lambda s: leak_limit * np.exp(-s), np.log(w1), np.log(w2))
assert close(added, 0.01 * HALF_PI * C_it, 1e-3)
ac = surface_ac / V_t
density_excess = 2 * iv(1, ac) / ac - 1
E_ox = eps_si * V_t / L_D * surface_field(v0) / eps_ox
kappa = np.sqrt(2 * mass_ox * sc.m_e * barrier * q) / sc.hbar
tunnel_exponent = 2 * kappa * t_ox / 100

nF = 1e9
full = HALF_PI * C_it
print(f"Simulated / formula trap conductance: {g_sim / y_formula.real:.6f}")
for name, ratio in network_ratios.items():
    print(f"Area / total C, {name}: {ratio:.6f}")
print(f"Area / total C, Cole-Cole exponent 0.6: {cole_area:.6f}")
print(f"Area / total C, flat continuum: {flat_area:.6f}; pi/2 = {HALF_PI:.6f}")
print(f"Area / total C on a decade axis: {HALF_PI / np.log(10):.4f}")
print(f"Continuum peak: w*tau_m = {x_peak:.3f}, height/C_it = {peak_height:.4f}")
print(f"Inputs: T = {T:.0f} K, oxide = {t_ox * 1e7:.0f} nm")
print(f"Inputs: doping = {doping:.1e} cm^-3, bending = {bending:.2f} V")
print(f"Input D_it = {D_it:.2e} cm^-2 eV^-1")
print(f"Inputs: cross section = {sigma_n:.0e} cm^2, speed = {v_th:.0e} cm/s")
print(f"Inputs: relative permittivity Si {eps_si_rel}, SiO2 {eps_ox_rel}")
print(f"Thermal voltage = {V_t * 1e3:.2f} mV; Debye length = {L_D * 1e7:.1f} nm")
print(f"C_ox = {C_ox * nF:.1f} nF/cm^2; C_D = {C_D * nF:.2f} nF/cm^2")
print(f"C_it = {C_it * nF:.3f} nF/cm^2")
print(f"Surface electron density = {n_s:.3e} cm^-3")
print(f"tau_m = {tau_m * 1e6:.2f} us")
print(f"Peak frequency = {x_peak / (2 * np.pi * tau_m) / 1e3:.2f} kHz")
print(f"Peak G_p/w = {peak_height * C_it * nF:.3f} nF/cm^2")
print(f"Full area after oxide removal = {area * nF:.3f} nF/cm^2")
print(f"D_it from full area = {area / HALF_PI / q:.4e} cm^-2 eV^-1")
print(f"C_LF = {C_LF * nF:.2f}, C_HF = {C_HF * nF:.2f} nF/cm^2 (with oxide)")
print(f"Area without oxide removal = {raw_area * nF:.3f} nF/cm^2")
print(f"Uncorrected area / correct area = {raw_area / area:.3f}")
print(f"Window: {f_low:.0f} Hz to {f_high / 1e6:.0f} MHz")
print(f"Window limits w*tau_m = {w1 * tau_m:.4f} and {w2 * tau_m:.1f}")
print(f"Fraction of area in window = {window_area / full:.4f}")
print(f"D_it from window = {window_area / HALF_PI / q:.3e} cm^-2 eV^-1")
print(f"Patch test, equal C: area/(pi/2) = {area_equal / HALF_PI:.5f} (C_ox = 1)")
print(f"Patch test, unequal C: area/(pi/2) = {area_unequal / HALF_PI:.4f}, "
      f"mean C_it = {np.sum(frac3 * ct3):.4f}")
print(f"Surface-potential spread = {spread * 1e3:.0f} mV")
print(f"With spread: full area / (pi/2 C_it) - 1 = {area_spread / full - 1:.2e}")
print(f"With spread: window fraction = {window_spread / full:.4f}")
print(f"With spread: peak G_p/w = {peak_spread * nF:.3f} nF/cm^2")
print(f"With spread: D_it from peak = {D_peak_spread:.3e} cm^-2 eV^-1")
print(f"With spread: D_it from window area = "
      f"{window_spread / HALF_PI / q:.3e} cm^-2 eV^-1")
print(f"Inputs: mobility = {mobility:.0f} cm^2/Vs, wafer = {wafer * 10:.1f} mm")
print(f"Series resistance = {r_s:.4f} ohm cm^2")
print(f"Resistance adds to window area: {(window_r - window_area) / full:.4f}"
      " of pi/2 C_it")
print(f"Full area with resistance / (pi/2) = {area_r / HALF_PI * nF:.2f} nF/cm^2")
print(f"Dc conductance adding 1% = {leak_limit * 1e9:.1f} nS/cm^2")
print(f"D_it varying as exp(E/{E_scale} eV): C_it factor = {thermal_factor:.4f}")
print(f"Surface ac amplitude = {surface_ac * 1e3:.0f} mV; "
      f"excess density response = {density_excess:.4f}")
print(f"Input n_i = {n_i:.0e} cm^-3; surface hole/electron ratio = "
      f"{n_i**2 / n_s**2:.1e}")
print(f"Input N_c = {N_c:.1e} cm^-3; bulk n/N_c = {doping / N_c:.1e}")
print(f"Oxide field from semiconductor charge = {E_ox / 1e6:.3f} MV/cm")
print(f"Inputs: oxide barrier = {barrier} eV, mass = {mass_ox} m_e")
print(f"Tunnelling factor = exp(-{tunnel_exponent:.0f})")
print("all tests passed")
```

It prints:

```
Simulated / formula trap conductance: 1.000000
Area / total C, one time constant: 1.570796
Area / total C, two, six decades apart: 1.570796
Area / total C, 60 random, 12 decades: 1.570796
Area / total C, Cole-Cole exponent 0.6: 1.570796
Area / total C, flat continuum: 1.570796; pi/2 = 1.570796
Area / total C on a decade axis: 0.6822
Continuum peak: w*tau_m = 1.980, height/C_it = 0.4024
Inputs: T = 300 K, oxide = 10 nm
Inputs: doping = 1.0e+16 cm^-3, bending = 0.20 V
Input D_it = 1.00e+11 cm^-2 eV^-1
Inputs: cross section = 1e-15 cm^2, speed = 1e+07 cm/s
Inputs: relative permittivity Si 11.7, SiO2 3.9
Thermal voltage = 25.85 mV; Debye length = 40.9 nm
C_ox = 345.3 nF/cm^2; C_D = 69.00 nF/cm^2
C_it = 16.022 nF/cm^2
Surface electron density = 4.367e+12 cm^-3
tau_m = 22.90 us
Peak frequency = 13.76 kHz
Peak G_p/w = 6.447 nF/cm^2
Full area after oxide removal = 25.167 nF/cm^2
D_it from full area = 1.0000e+11 cm^-2 eV^-1
C_LF = 68.22, C_HF = 57.51 nF/cm^2 (with oxide)
Area without oxide removal = 16.831 nF/cm^2
Uncorrected area / correct area = 0.669
Window: 100 Hz to 1 MHz
Window limits w*tau_m = 0.0144 and 143.9
Fraction of area in window = 0.9690
D_it from window = 9.690e+10 cm^-2 eV^-1
Patch test, equal C: area/(pi/2) = 0.80000 (C_ox = 1)
Patch test, unequal C: area/(pi/2) = 0.4890, mean C_it = 1.2000
Surface-potential spread = 40 mV
With spread: full area / (pi/2 C_it) - 1 = 4.30e-04
With spread: window fraction = 0.9355
With spread: peak G_p/w = 4.391 nF/cm^2
With spread: D_it from peak = 6.812e+10 cm^-2 eV^-1
With spread: D_it from window area = 9.355e+10 cm^-2 eV^-1
Inputs: mobility = 1200 cm^2/Vs, wafer = 0.5 mm
Series resistance = 0.0260 ohm cm^2
Resistance adds to window area: 0.0317 of pi/2 C_it
Full area with resistance / (pi/2) = 85.02 nF/cm^2
Dc conductance adding 1% = 158.1 nS/cm^2
D_it varying as exp(E/0.2 eV): C_it factor = 1.0280
Surface ac amplitude = 10 mV; excess density response = 0.0188
Input n_i = 1e+10 cm^-3; surface hole/electron ratio = 5.2e-06
Input N_c = 2.8e+19 cm^-3; bulk n/N_c = 3.6e-04
Oxide field from semiconductor charge = 0.070 MV/cm
Inputs: oxide barrier = 3.1 eV, mass = 0.5 m_e
Tunnelling factor = exp(-128)
all tests passed
```
